# Reaction-arrested phase separation in an attractive adlayer: solution key

## Question

A single adsorbate with attractive lateral interactions covers a metal surface with local coverage $\theta(\mathbf r,t)$. It adsorbs from the gas at rate $k_a(1-\theta)$ per site and is removed by light at rate $k_p\theta$ per site. Both $k_a$ and $k_p$ are independent of the neighbouring coverage, and thermal desorption is left out. Adsorbates also diffuse along the surface, down the gradient of their chemical potential.

Find (a) the growth rate of a small coverage wave, (b) the condition for stationary patterns and the wave number at which they appear, and (c) the stationary domain width when exchange is slow. Use two different methods.

## Model and conventions

The exchange terms combine into one linear term:

$$k_a(1-\theta)-k_p\theta=-k(\theta-\theta_0),\qquad k=k_a+k_p,\qquad \theta_0=\frac{k_a}{k}.$$

Take $k_a=k_p$, so that $\theta_0=\tfrac12$, and write $u=\theta-\theta_0$. The free energy, multiplied by the area per site, is

$$F=\int\Big[f(u)+\frac{\kappa}{2}|\nabla u|^2\Big]d^2r,\qquad f(u)=-\frac a2u^2+\frac b4u^4,$$

with $a,b,\kappa>0$. Thus $f$ is an energy per site, and $a=-f''(0)$ is positive because attraction outweighs mixing entropy. With constant mobility $M$,

$$\frac{\partial u}{\partial t}=M\nabla^2\mu-ku,\qquad \mu=f'(u)-\kappa\nabla^2u. \tag{1}$$

The surface is a large periodic cell that admits a wave of the wave number $q_m$ found below.

**Phases and wall.** The minima of $f$ lie at $u=\pm u_b$ with $u_b=\sqrt{a/b}$. Without exchange, a straight wall between them obeys $\kappa u''=f'(u)$, which is solved by

$$u=u_b\tanh(x/\delta),\qquad \delta=\sqrt{2\kappa/a}.$$

The wall energy is

$$\sigma=\kappa\int_{-\infty}^{\infty}u'^2dx=\frac{4\kappa u_b^2}{3\delta}=\frac{2\sqrt2}{3}\,u_b^2\sqrt{a\kappa}.$$

In this convention $\sigma$ is the line tension multiplied by the area per site.

## Method 1: kinetics of waves and walls

### Growth rate and threshold

Insert $u=\varepsilon e^{wt}\cos(\mathbf q\cdot\mathbf r)$ into (1) and keep first order in $\varepsilon$. The cubic part of $f'$ drops out. Since $\nabla^2\to-q^2$, the chemical potential is $\mu=(-a+\kappa q^2)u$, and

$$\boxed{w(q)=Mq^2(a-\kappa q^2)-k}$$

Setting $dw/d(q^2)=M(a-2\kappa q^2)=0$ gives the fastest wave:

$$q_m^2=\frac{a}{2\kappa},\qquad w(q_m)=\frac{Ma^2}{4\kappa}-k.$$

The uniform layer is therefore linearly unstable when

$$\boxed{k<k_c=\frac{Ma^2}{4\kappa}}$$

At $k=k_c$ the single wave number $q_m$ is marginal.

### Straight stripes under slow exchange

Let $k\ll k_c$. Domains are then taken as wide compared with $\delta$, with $u$ close to $\pm u_b$ inside them and $\mu$ quasi-stationary. Equation (1) becomes

$$M\nabla^2\mu=\pm ku_b, \tag{2}$$

with the plus sign in the rich phase. Two conditions hold at a wall.

*Local equilibrium.* Let $n$ be the normal coordinate from rich to poor, and let the curvature $K$ be positive where the rich domain is convex. Multiply $\mu=f'(u)-\kappa(u_{nn}+Ku_n)$ by $u_n$ and integrate across the wall, with $\mu$ constant there. The terms in $f$ and $u_n^2$ have equal end values to first order, which leaves $-2u_b\mu=-\sigma K$, or

$$\mu=\frac{\sigma K}{2u_b}. \tag{3}$$

*Conservation.* A wall moving at speed $V$ towards the poor side satisfies

$$2u_bV=-M(\partial_n\mu_{\rm rich}-\partial_n\mu_{\rm poor}). \tag{4}$$

For alternating stripes of equal width $l$, with a rich stripe at $|x|<l/2$, equations (2) and (3) give

$$\mu_{\rm rich}=\frac{ku_b}{2M}\Big(x^2-\frac{l^2}{4}\Big),\qquad \mu_{\rm poor}=-\frac{ku_b}{2M}\Big[(x-l)^2-\frac{l^2}{4}\Big].$$

Both have slope $g=ku_bl/(2M)$ at $x=l/2$, so $V=0$. Straight stripes are stationary at every such $l$; their stability against bending sets an upper limit on the width.

### Bending the stripes

Displace all walls together by $h=\varepsilon e^{\omega t}\cos py$. At the right wall of the rich stripe $K=p^2h$, so (3) requires the perturbation $\mu_1$ to satisfy

$$\mu_1=Ah,\qquad A=\frac{\sigma p^2}{2u_b}-g.$$

At the left wall both the curvature and the base slope change sign, so $\mu_1=-Ah$. By (2), $\mu_1$ is harmonic inside the stripes:

$$\mu_{1,\rm rich}=Ah\,\frac{\sinh px}{\sinh(pl/2)},\qquad \mu_{1,\rm poor}=-Ah\,\frac{\sinh p(x-l)}{\sinh(pl/2)}.$$

The slopes at $x=l/2$ are $\pm Ahp\coth(pl/2)$. Evaluating the base slopes at the displaced wall adds $\pm ku_bh/M$. Equation (4) then gives

$$\omega=-k-\frac{M}{u_b}\,A\,p\coth\frac{pl}{2}.$$

With $y=pl/2$ and

$$l_*^3=\frac{12M\sigma}{ku_b^2},$$

this becomes

$$\frac{\omega}{k}=y\coth y\left(1-\frac{l_*^3}{l^3}\frac{y^2}{3}\right)-1. \tag{5}$$

For small $y$, $y\coth y=1+y^2/3+\dots$, so

$$\frac{\omega}{k}\approx\frac{y^2}{3}\left(1-\frac{l_*^3}{l^3}\right).$$

Stripes with $l>l_*$ bend spontaneously. For $l\le l_*$, use $y\coth y\le1+y^2/3$. Where the bracket in (5) is positive, the product is at most $(1+y^2/3)(1-y^2/3)<1$ for $y>0$; elsewhere it is not positive. Hence $\omega<0$ for all $p>0$. The widest straight stripe that withstands bending has

$$\boxed{l_*=\left(\frac{12M\sigma}{ku_b^2}\right)^{1/3}\propto\left(\frac{M\sigma}{k}\right)^{1/3}\ \text{at fixed }u_b}$$

## Method 2: a functional that decreases in time

### Exchange as a long-range energy

Integrating (1) over the periodic cell shows that the mean of $u$ decays as $e^{-kt}$. Take this mean as zero. Then $-\nabla^2\psi=u$ has a periodic solution, and (1) reads

$$\frac{\partial u}{\partial t}=M\nabla^2\left(\mu+\frac kM\psi\right)=M\nabla^2\frac{\delta\Omega}{\delta u},\qquad \Omega=F+\frac{k}{2M}\int|\nabla\psi|^2d^2r. \tag{6}$$

The variation of the last term follows from $\int|\nabla\psi|^2d^2r=\int u\psi\,d^2r$. Consequently

$$\frac{d\Omega}{dt}=-M\int\left|\nabla\frac{\delta\Omega}{\delta u}\right|^2d^2r\le0.$$

Exchange with the gas thus acts as a repulsion that penalises wide domains.

### Growth rate and threshold from the functional

For $u=\varepsilon\cos(\mathbf q\cdot\mathbf r)$, $\psi=u/q^2$. Averaging over the cell gives

$$\frac{\Omega}{\text{area}}=\frac{\varepsilon^2}{4}S(q)+\frac{3b\varepsilon^4}{32},\qquad S(q)=\kappa q^2-a+\frac{k}{Mq^2}. \tag{7}$$

The linear part of $\delta\Omega/\delta u$ is $S(q)u$, so (6) gives $w=-Mq^2S(q)$. This is the growth rate of Method 1.

The arithmetic–geometric mean inequality gives

$$S(q)\ge2\sqrt{\frac{\kappa k}{M}}-a,$$

with equality at $q^4=k/(M\kappa)$. The lower bound is negative when $k<Ma^2/(4\kappa)$. At the threshold, equality occurs at $q^2=a/(2\kappa)$.

**Patterns exist below the threshold.** If $k<k_c$, then $S(q_m)=-w(q_m)/(Mq_m^2)<0$, and (7) is negative for small $\varepsilon$. The uniform layer has $\Omega=0$, so the minimiser of $\Omega$ is a non-uniform stationary state.

**No patterns exist at or above it.** In a stationary state $\delta\Omega/\delta u$ is constant. Multiplying by $u$, which has zero mean, and integrating gives, with Fourier amplitudes normalised so that $\int u^2d^2r=\sum_{\mathbf q}|u_{\mathbf q}|^2$,

$$\sum_{\mathbf q\ne0}S(q)|u_{\mathbf q}|^2+b\int u^4d^2r=0.$$

For $k\ge k_c$ every $S(q)$ is non-negative. Both terms must vanish, so $u=0$. In this symmetric model $k<k_c$ is therefore necessary for patterns of any amplitude.

### Domain width under slow exchange

For straight stripes of width $l\gg\delta$ with plateaus $\pm u_b$, there is one wall per length $l$, which costs $\sigma/l$ per area. Since $\psi''=-u$, the slope $\psi'$ is a triangular wave between $-u_bl/2$ and $u_bl/2$, with mean square $u_b^2l^2/12$. Relative to the constant plateau energy,

$$\frac{\Omega}{\text{area}}=\frac{\sigma}{l}+\frac{ku_b^2l^2}{24M}.$$

Setting the derivative to zero,

$$-\frac{\sigma}{l^2}+\frac{ku_b^2l}{12M}=0\quad\Longrightarrow\quad l^3=\frac{12M\sigma}{ku_b^2}=l_*^3.$$

The second derivative is positive, so this is a minimum. The width of least $\Omega$ among straight stripes coincides with the bending limit of Method 1.

## Numerical check

Inserting $\sigma$, $\delta$ and $k_c$ into the width gives a compact form:

$$l_*=\delta\left(\frac{16k_c}{k}\right)^{1/3}.$$

Consider a model adlayer with assumed parameters $a=$ 4 meV, $b=$ 50 meV, $\kappa=$ 1 meV nm² and $M=$ 2.5 nm² meV⁻¹ s⁻¹. The given rates are $k_a=$ 0.0005 s⁻¹ and $k_p=$ 0.0005 s⁻¹.

| Quantity | Formula | Value |
|---|---|---|
| Threshold rate | $k_c=Ma^2/(4\kappa)$ | 10.0 s⁻¹ |
| Stripe width at threshold | $\pi/q_m=\pi\delta$ | 2.22 nm |
| Plateau coverages | $\tfrac12\pm u_b$ | 0.783 and 0.217 |
| Wall length | $\delta$ | 0.707 nm |
| Wall energy | $\sigma$ | 0.151 meV nm |
| Stripe width at the given rates | $l_*$ | 38.4 nm |

The total rate is less than a thousandth of $k_c$, and $l_*$ exceeds ten wall lengths. At a stripe centre, exchange shifts $u$ from its plateau by the fraction

$$\frac{|\mu|}{f''(u_b)u_b}=\frac{kl_*^2}{16Ma},$$

to first order, since $f''(u_b)=2a$. Its value is 0.00921, which is consistent with the plateau approximation. Raising both rates eightfold halves $l_*$.

## What each route assumes

**Both routes** assume equation (1): deterministic dynamics, constant $M$, isotropic $\kappa$, and exchange rates that do not depend on neighbouring adsorbates. The width formula also assumes equal phase fractions and $k\ll k_c$, so that $l_*\gg\delta$ and $kl_*^2/(16Ma)\ll1$.

**Method 1** assumes small amplitude for the threshold. This part also holds for another $\theta_0$ if $a=-f''(\theta_0)>0$, but it does not by itself exclude patterns of finite amplitude. The width calculation assumes thin walls in local equilibrium and quasi-stationary diffusion. It identifies the domain width with the bending limit; narrower stripes also pass the bending test.

**Method 2** assumes linear exchange with one uniform $k$, constant $M$ and zero mean $u$, which together permit the functional $\Omega$. The exclusion of patterns for $k\ge k_c$ also uses the symmetric quartic $f$. The width calculation compares straight, equal stripes and selects the least $\Omega$. The decrease of $\Omega$ alone does not ensure that every initial state reaches that minimum.